## Two-colour routing by a binary phase metasurface

### Result and conventions

A binary phase metasurface has period $\Lambda$ along $x$. One half of each period is air. The other half carries posts and is treated as a uniform layer that delays the light by a phase step $\phi$ relative to the air half. With time factor $e^{-i\omega t}$ and the common phase removed, a normally incident plane wave of unit amplitude leaves the layer as

$$t(x)=\begin{cases}1, & 0<x<\Lambda/2\\ e^{i\phi}, & \Lambda/2<x<\Lambda\end{cases}\qquad t(x+\Lambda)=t(x).$$

The exit field is a sum of diffraction orders $q$,

$$t(x)=\sum_q c_q\,e^{2\pi i q x/\Lambda},\qquad \eta_q=|c_q|^2 .$$

The scalar efficiency $\eta_q$ is the share of the mean square exit field held by order $q$; obliquity factors are set to one. The result is

$$\eta_0=\cos^2\frac{\phi}{2},\qquad \eta_{+1}=\eta_{-1}=\frac{4}{\pi^2}\sin^2\frac{\phi}{2}.$$

If the step is $2\pi m$ at one colour and $(2j+1)\pi$ at another, with integers $m\ge1$ and $j\ge0$, the first colour travels in order 0 and the second leaves order 0 empty. Its strongest orders are then $\pm1$.

**From orders to pixels.** Let the metasurface fill a window of width $W=N\Lambda$, with $N$ a whole number. An ideal cylindrical lens in the window has the same focal length $f$ for both colours, measured in a spacer of index $n_s$, and the pixels lie in its focal plane. In the paraxial scalar approximation the field there at position $X$ is, apart from a phase factor that depends on $X$, proportional to

$$\int_{-W/2}^{W/2}t(x)\,e^{-2\pi i n_s xX/(\lambda f)}\,dx
=W\sum_q c_q\,\frac{\sin \pi s_q}{\pi s_q},\qquad s_q=W\left(\frac{q}{\Lambda}-\frac{n_sX}{\lambda f}\right),$$

where $\lambda$ is the vacuum wavelength. Order $q$ forms a spot centred at $X_q=q\lambda f/(n_s\Lambda)$, whose first zeros lie $\lambda f/(n_sW)$ to either side. Order 0 is centred on the pixel below the window at every wavelength. Orders $\pm1$ of a chosen colour are centred on the two neighbouring pixels if $f=p\,n_s\Lambda/\lambda$, where $p$ is the pixel pitch.

### Derivation A: amplitudes of the orders

Multiply the order sum by $e^{-2\pi i qx/\Lambda}$ and average over a period. Orthogonality of the exponentials leaves

$$c_q=\frac1\Lambda\int_0^\Lambda t(x)\,e^{-2\pi i qx/\Lambda}\,dx .$$

For $q=0$ the two halves contribute equal lengths:

$$c_0=\frac{1+e^{i\phi}}{2}=e^{i\phi/2}\cos\frac{\phi}{2},\qquad \eta_0=\cos^2\frac{\phi}{2}.$$

For $q\neq0$ the integrals over the two halves are

$$\frac1\Lambda\int_0^{\Lambda/2}e^{-2\pi i qx/\Lambda}dx=\frac{1-(-1)^q}{2\pi i q},\qquad
\frac1\Lambda\int_{\Lambda/2}^{\Lambda}e^{-2\pi i qx/\Lambda}dx=-\frac{1-(-1)^q}{2\pi i q}.$$

The second is weighted by $e^{i\phi}$, so

$$c_q=\frac{\left[1-(-1)^q\right]\left(1-e^{i\phi}\right)}{2\pi i q}.$$

Even orders other than 0 vanish. For odd $q$ the bracket equals 2, and $|1-e^{i\phi}|^2=2-2\cos\phi=4\sin^2(\phi/2)$ gives

$$\eta_q=\frac{4}{\pi^2q^2}\sin^2\frac{\phi}{2}.$$

Setting $q=\pm1$ gives the stated first-order efficiencies.

At $\phi=2\pi m$ the factor $1-e^{i\phi}$ is zero. Every order except 0 is empty and $\eta_0=1$. At $\phi=(2j+1)\pi$ the two halves cancel in $c_0$, so $\eta_0=0$ and $\eta_{\pm1}=4/\pi^2$. The two first orders together hold $8/\pi^2$ of the light. The higher odd orders hold the rest, because $\sum_{q\ \mathrm{odd}>0}q^{-2}=\pi^2/8$ makes the sum over all orders equal to one. The two colours therefore travel in different orders.

### Derivation B: overlap of the field with its shifted copy

This route finds the efficiencies without calculating any amplitude. Define the overlap of the exit field with a copy of itself shifted by $u$:

$$C(u)=\frac1\Lambda\int_0^\Lambda t^*(x)\,t(x+u)\,dx .$$

A shift multiplies order $q$ by $e^{2\pi i qu/\Lambda}$, and different orders are orthogonal over a period. Hence

$$C(u)=\sum_q\eta_q\,e^{2\pi i qu/\Lambda},\qquad
\eta_q=\frac1\Lambda\int_{-\Lambda/2}^{\Lambda/2}C(u)\,e^{-2\pi i qu/\Lambda}\,du .$$

The overlap follows by counting lengths. For $0\le u\le\Lambda/2$ there are three cases:

- On a length $u$ of each period, $x$ lies in air and $x+u$ in the post half. The product $t^*(x)t(x+u)$ is $e^{i\phi}$.
- On another length $u$, $x$ lies in the post half and $x+u$ in air. The product is $e^{-i\phi}$.
- On the remaining length $\Lambda-2u$ both points lie in halves of the same kind. The product is 1.

Adding the contributions gives

$$C(u)=1-\frac{2u}{\Lambda}+\frac{2u}{\Lambda}\cos\phi=1-\frac{4u}{\Lambda}\sin^2\frac{\phi}{2}.$$

The definition implies $C(-u)=C^*(u)$. Since $C$ is real, it is even, and $u$ is replaced by $|u|$ for negative shifts. Evenness also gives $\eta_{-q}=\eta_q$.

The efficiency of order 0 is the mean of $C$. The mean of $|u|$ over the interval is $\Lambda/4$, so

$$\eta_0=1-\sin^2\frac{\phi}{2}=\cos^2\frac{\phi}{2}.$$

For $q\ne0$ the constant part of $C$ integrates to zero. Integration by parts of the linear part gives

$$\int_0^{\Lambda/2}u\cos\frac{2\pi qu}{\Lambda}\,du=\frac{\Lambda^2}{4\pi^2q^2}\left[(-1)^q-1\right],$$

$$\eta_q=-\frac{8}{\Lambda^2}\sin^2\frac{\phi}{2}\int_0^{\Lambda/2}u\cos\frac{2\pi qu}{\Lambda}\,du
=\frac{2\left[1-(-1)^q\right]}{\pi^2q^2}\sin^2\frac{\phi}{2}.$$

For $q=\pm1$ this is $(4/\pi^2)\sin^2(\phi/2)$.

At $\phi=2\pi m$ the overlap is one for every shift, so order 0 holds all the light. At $\phi=(2j+1)\pi$ the overlap falls linearly from $1$ at $u=0$ to $-1$ at $u=\Lambda/2$. Its mean is zero, order 0 is empty, and each first order holds $4/\pi^2$. This again puts the two colours in different orders.

### A model for 470 and 630 nm

Titania posts in air are represented by a model layer of height $h$ and effective index contrast $\Delta n(\lambda)=n_{\mathrm{eff}}(\lambda)-1$. The phase step is

$$\phi(\lambda)=\frac{2\pi\,\Delta n(\lambda)\,h}{\lambda}.$$

Let red, at 630 nm, have the step $2\pi m$, and blue, at 470 nm, the step $(2j+1)\pi$. Eliminating $h$ from the two conditions gives

$$\frac{\Delta n_{\mathrm{blue}}}{\Delta n_{\mathrm{red}}}=\frac{(2j+1)\,\lambda_{\mathrm{blue}}}{2m\,\lambda_{\mathrm{red}}}.$$

For $m=j=1$ the required ratio is 1.119. The model takes assumed contrasts of 1.0 for blue and 0.9 for red, whose ratio is 1.111. Choosing $h=\lambda_{\mathrm{red}}/\Delta n_{\mathrm{red}}$ = 700 nm makes the red step exactly $2\pi$ and leaves the blue step close to $3\pi$:

| Colour | $\phi/\pi$ | $\eta_0$ | $\eta_{+1}=\eta_{-1}$ |
|---|---:|---:|---:|
| Red | 2 | 1 | 0 |
| Blue | 2.98 | 0.00112 | 0.405 |

If the posts are 20 nm higher at unchanged contrasts, both steps grow in proportion to $h$. Order 0 then loses a share 0.00804 of the red light and holds a share 0.0100 of the blue.

For the pixel geometry, take a pitch of 10 µm, a period of 2.0 µm, five periods in the window and an assumed spacer index of 1.5. Centring the blue first orders on the neighbouring pixels requires $f$ = 63.8 µm. The first zeros lie 2 µm from the centre of a blue spot and 2.68 µm from the centre of the red one. Both distances are smaller than half the pitch, so the central lobe of each of these spots lies within its pixel along $x$.

### What each route assumes

**Both routes** assume:

- a scalar, monochromatic plane wave at normal incidence;
- a thin layer, whose exit field at $x$ depends on the layer at that $x$ alone;
- equal, lossless transmission through both halves, so that $|t|=1$;
- strict periodicity and halves of equal width.

**Derivation A** uses the complex exit field and the positions of its edges. Equal widths enter through the equal weights in $c_0$ and the edge at $\Lambda/2$. The route also yields the phases of the orders, which, except for order 0, depend on the choice of origin.

**Derivation B** uses the lengths on which two points a distance $u$ apart lie in like or unlike halves. Equal widths enter because the counting then holds for every shift up to $\Lambda/2$. The route needs no origin and yields no phases of the orders. Conservation of light appears as $\sum_q\eta_q=C(0)=1$.

**The step from orders to pixels** adds the ideal lens, the paraxial approximation and a window holding a whole number of periods. **The two-colour design** adds a uniform effective index for the post half at each wavelength.